# Excitonic Coupling from CIS: Förster and Dexter Limits of a Dimer: verification in Python

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
"""
Result under test: in CIS, local excitations i->a on monomer A and j->b on B
couple directly through
    singlet: 2(ia|jb) - (ij|ab)        triplet: -(ij|ab)
The Coulomb part tends to the dipole-dipole law R^-3. The exchange part
follows the product of intermonomer overlaps, exponential for Slater orbitals.
Charge-transfer (CT) configurations add a second-order, short-range coupling.
(pq|rs) is the repulsion of the charge clouds pq and rs; R is the separation
along x. Hartree atomic units are used unless a printed label says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import block_diag
from pyscf import gto, scf, ao2mo

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


# ---------- CIS matrix elements from explicit Fock-space operators ----------
def annihilators(n_modes):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity, unit = np.diag([1.0, -1.0]), np.eye(2)
    result = []
    for k in range(n_modes):
        mat = np.eye(1)
        for m in range(n_modes):
            factor = parity if m < k else lower if m == k else unit
            mat = np.kron(mat, factor)
        result.append(mat)
    return result


def fock_space_error():
    """Largest deviation of the CIS formula from explicit matrix elements."""
    rng = np.random.default_rng(7)
    n = 4                                   # orbitals: i(A), j(B), a(A), b(B)
    h = rng.normal(size=(n, n))
    h = h + h.T
    g = rng.normal(size=(n, n, n, n))
    g = g + g.transpose(1, 0, 2, 3)
    g = g + g.transpose(0, 1, 3, 2)
    g = g + g.transpose(2, 3, 0, 1)
    c = annihilators(2 * n)                 # mode 2p + spin
    exc = [[sum(c[2*p+s].T @ c[2*q+s] for s in (0, 1)) for q in range(n)]
           for p in range(n)]

    def apply_h(ket):
        out = np.zeros_like(ket)
        for r in range(n):
            for s in range(n):
                moved = exc[r][s] @ ket
                out += h[r, s] * moved
                for p in range(n):
                    for q in range(n):
                        out += 0.5 * g[p, q, r, s] * (exc[p][q] @ moved)
                        if q == r:
                            out -= 0.5 * g[p, q, r, s] * (exc[p][s] @ ket)
        return out

    ref = np.zeros(2 ** (2 * n))
    ref[0] = 1.0
    for mode in (3, 2, 1, 0):
        ref = c[mode].T @ ref
    e_ref = ref @ apply_h(ref)
    fock = h + sum(2 * g[:, :, k, k] - g[:, k, k, :] for k in (0, 1))
    configs = [(i, a) for i in (0, 1) for a in (2, 3)]
    worst = 0.0
    for spin_sign, coulomb_factor in ((1, 2), (-1, 0)):
        kets = [(c[2*a].T @ c[2*i] @ ref
                 + spin_sign * c[2*a+1].T @ c[2*i+1] @ ref) / np.sqrt(2)
                for i, a in configs]
        images = [apply_h(k) for k in kets]
        for m, (i, a) in enumerate(configs):
            for l, (j, b) in enumerate(configs):
                explicit = kets[m] @ images[l] - e_ref * (m == l)
                formula = ((i == j) * fock[a, b] - (a == b) * fock[i, j]
                           + coulomb_factor * g[i, a, j, b] - g[i, j, a, b])
                worst = max(worst, abs(explicit - formula))
    return worst


fock_error = fock_space_error()
assert fock_error < 1e-9
print(f"CIS formula vs Fock space, largest error: {fock_error:.1e} (random units)")


# ---------- Slater-orbital model: one 1s and one 2p per site, exponent 1 -----
# exp(-r) is an integral over Gaussians, done by the trapezoidal rule in ln(s).
gauss_exp = np.exp(np.arange(-4.6, 4.3, 0.4))
weights = gauss_exp ** -0.5 * np.exp(-0.25 / gauss_exp)


def slater_shell(l):
    return [l] + [[float(s), float(w / gto.gto_norm(l, s))]
                  for s, w in zip(gauss_exp, weights)]


def repulsion(mol, shells, shape):
    bounds = tuple(x for s in shells for x in (s, s + 1))
    return mol.intor("int2e", shls_slice=bounds).reshape(shape)


def inverse_root(s):
    val, vec = np.linalg.eigh(s)
    return (vec / np.sqrt(val)) @ vec.T


print("Slater model, exponents 1 bohr^-1; p orbitals perpendicular to R")
model_rows = []
for R in (6.0, 8.0, 10.0, 12.0):
    # The H labels only mark the two centres; no nuclear charge enters.
    mol = gto.M(atom=[("H", (0, 0, 0)), ("H", (R, 0, 0))], unit="Bohr",
                basis={"H": [slater_shell(0), slater_shell(1)]}, verbose=0)
    S = mol.intor("int1e_ovlp")
    s_occ, s_vir = S[0, 4], S[3, 7]
    exact_occ = np.exp(-R) * (1 + R + R**2 / 3)
    exact_vir = np.exp(-R) * (1 + R + 2 * R**2 / 5 + R**3 / 15)
    assert abs(s_occ / exact_occ - 1) < 2e-3
    assert abs(s_vir / exact_vir - 1) < 2e-3
    moment = mol.intor("int1e_r")[2, 0, 3]
    coul = repulsion(mol, (0, 1, 2, 3), (3, 3))
    side, axial = 2 * coul[2, 2], 2 * coul[0, 0]
    dipole_law = 2 * moment**2 / R**3
    G = np.zeros((2, 2, 2, 2))
    for p, q in ((0, 0), (0, 1), (1, 1)):
        for r, s in ((0, 0), (0, 1), (1, 1)):
            val = repulsion(mol, (2*p, 2*q, 2*r+1, 2*s+1), (3, 3))[2, 2]
            for x, y in ((p, q), (q, p)):
                G[x, y, r, s] = G[x, y, s, r] = val
    raw = G[0, 1, 0, 1]
    Xo = inverse_root(np.array([[1, s_occ], [s_occ, 1]]))
    Xv = inverse_root(np.array([[1, s_vir], [s_vir, 1]]))
    orth = np.einsum("p,q,r,s,pqrs", Xo[:, 0], Xo[:, 1], Xv[:, 0], Xv[:, 1], G)
    product = s_occ * s_vir
    assert abs(orth) / product < G[0, 0, 0, 0]
    model_rows.append((R, raw, R * raw / product, side / dipole_law,
                       axial / dipole_law))
    print(f"R={R:.0f} bohr: 2(ia|jb)={side:.4e} Ha, dipole law={dipole_law:.4e} Ha")
    print(f"  S_ij={s_occ:.3e}, S_ab={s_vir:.3e}, (ij|ab) raw={raw:.3e} Ha,"
          f" orthogonalized={orth:.3e} Ha")
    print(f"  R*raw/(S_ij S_ab)={R*raw/product:.3f},"
          f" orthogonalized/(S_ij S_ab)={orth/product:.4f} Ha")
rows = np.array(model_rows)
assert abs(moment - 1) < 2e-3
assert abs(rows[-1, 3] - 1) < 1e-3 and abs(rows[-1, 4] + 2) < 2e-3
assert rows[0, 1] / rows[-1, 1] > 1e3
assert rows[:, 2].max() / rows[:, 2].min() < 1.5
decay = -np.diff(np.log(rows[:, 1])) / np.diff(rows[:, 0])
print(f"Transition moment <1s|z|2pz>: {moment:.4f} e bohr")
print(f"Axial/perpendicular-law ratio at 12 bohr: {rows[-1, 4]:.4f}")
print("Mean decay rates of raw (ij|ab) between rows:",
      ", ".join(f"{x:.3f}" for x in decay), "bohr^-1")


# ---------- Two parallel N2 molecules, RHF and CIS in 6-31G ------------------
BOND = 2.10


def run_rhf(atoms, guess=None):
    mol = gto.M(atom=atoms, unit="Bohr", basis="6-31g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-7, 100
    mf.kernel(dm0=guess)
    assert mf.converged
    return mol, mf


def cis_parts(mol, fock, occ, vir):
    no, nv = occ.shape[1], vir.shape[1]
    coul = ao2mo.kernel(mol, (occ, vir, occ, vir), compact=False)
    exch = ao2mo.kernel(mol, (occ, occ, vir, vir), compact=False)
    exch = exch.reshape(no, no, nv, nv).transpose(0, 2, 1, 3)
    one = (np.kron(np.eye(no), vir.T @ fock @ vir)
           - np.kron(occ.T @ fock @ occ, np.eye(nv)))
    size = no * nv
    return one, coul.reshape(size, size), exch.reshape(size, size)


def localize(space, overlap, reference):
    u, _, vt = np.linalg.svd(space.T @ overlap @ reference)
    return space @ u @ vt


def half_splitting(H, left, right):
    val, vec = np.linalg.eigh(H)
    plus = np.argmax(((left + right) @ vec) ** 2)
    minus = np.argmax(((left - right) @ vec) ** 2)
    assert plus != minus
    return (val[plus] - val[minus]) / 2


mono, mf1 = run_rhf([("N", (0, 0, 0)), ("N", (0, 0, BOND))])
n_occ = mono.nelectron // 2
occ1, vir1 = mf1.mo_coeff[:, :n_occ], mf1.mo_coeff[:, n_occ:]
n_vir = vir1.shape[1]
one, coul, exch = cis_parts(mono, mf1.get_fock(), occ1, vir1)
e_sing, x_sing = np.linalg.eigh(one + 2 * coul - exch)
e_trip, x_trip = np.linalg.eigh(one - exch)
z_ov = (occ1.T @ mono.intor("int1e_r")[2] @ vir1).ravel()
mu_all = np.sqrt(2) * z_ov @ x_sing
bright = int(np.flatnonzero(abs(mu_all) > 0.5)[0])
mu = mu_all[bright]
assert e_trip[0] > 0 and e_trip[1] - e_trip[0] > 1e-3
print(f"N2 monomer, bond {BOND:.2f} bohr, RHF/CIS 6-31G")
print(f"Bright singlet: {e_sing[bright]:.5f} Ha = "
      f"{e_sing[bright]*HARTREE_EV:.3f} eV, |mu_z|={abs(mu):.4f} e bohr")
print(f"Lowest triplet: {e_trip[0]:.5f} Ha = {e_trip[0]*HARTREE_EV:.3f} eV")

density1 = mf1.make_rdm1()
local = np.equal.outer(np.arange(2 * n_occ) < n_occ,
                       np.arange(2 * n_vir) < n_vir).ravel()


def place(vector, site):
    full = np.zeros((2 * n_occ, 2 * n_vir))
    full[site*n_occ:(site+1)*n_occ, site*n_vir:(site+1)*n_vir] = \
        vector.reshape(n_occ, n_vir)
    return full.ravel()


far = {}
for R in (6.0, 7.0, 10.0, 20.0, 40.0):
    atoms = [("N", (x, 0, z)) for x in (0, R) for z in (0, BOND)]
    mol, mf = run_rhf(atoms, block_diag(density1, density1))
    S = mf.get_ovlp()
    occ = localize(mf.mo_coeff[:, :2*n_occ], S, block_diag(occ1, occ1))
    vir = localize(mf.mo_coeff[:, 2*n_occ:], S, block_diag(vir1, vir1))
    one, coul, exch = cis_parts(mol, mf.get_fock(), occ, vir)
    left, right = (place(x_sing[:, bright], k) for k in (0, 1))
    v_coul, v_exch = 2 * left @ coul @ right, -left @ exch @ right
    dipole_law = mu**2 / R**3
    print(f"N2 pair R={R:.0f} bohr, singlet: Coulomb={v_coul:.4e} Ha,"
          f" exchange={v_exch:.2e} Ha")
    print(f"  dipole law={dipole_law:.4e} Ha, Coulomb/dipole="
          f"{v_coul/dipole_law:.4f}")
    if R >= 20:
        full = half_splitting(one + 2 * coul - exch, left, right)
        assert abs(full / (v_coul + v_exch) - 1) < 0.03
        far[R] = (v_coul, v_coul / dipole_law)
        print(f"  half splitting of full CIS={full:.4e} Ha"
              f" = {full*HARTREE_EV*1e3:.3f} meV")
    if R <= 7:
        H = one - exch
        left, right = (place(x_trip[:, 0], k) for k in (0, 1))
        direct = left @ H @ right
        ct = ~local
        e_ct, u_ct = np.linalg.eigh(H[np.ix_(ct, ct)])
        to_left, to_right = left @ H[:, ct] @ u_ct, right @ H[:, ct] @ u_ct
        mediated = np.sum(to_left * to_right / (left @ H @ left - e_ct))
        full = half_splitting(H, left, right)
        no_ct = half_splitting(H[np.ix_(local, local)], left[local], right[local])
        assert abs(full - direct - mediated) < 0.2 * abs(full - direct)
        assert abs(no_ct - direct) < 0.2 * abs(full - direct)
        print(f"  triplet: direct={direct:.3e} Ha, CT-mediated={mediated:.3e} Ha")
        print(f"  triplet half splitting: full CIS={full:.3e} Ha"
              f" = {full*HARTREE_EV*1e3:.3f} meV, CT removed={no_ct:.3e} Ha")

power = -np.log(far[40.0][0] / far[20.0][0]) / np.log(2)
assert abs(power - 3) < 0.05 and abs(far[40.0][1] - 1) < 0.01
print(f"N2 singlet Coulomb power of 1/R from 20 to 40 bohr: {power:.4f}")
print("all tests passed")
```

Printed output:

```
CIS formula vs Fock space, largest error: 1.6e-14 (random units)
Slater model, exponents 1 bohr^-1; p orbitals perpendicular to R
R=6 bohr: 2(ia|jb)=9.0979e-03 Ha, dipole law=9.2599e-03 Ha
  S_ij=4.710e-02, S_ab=8.874e-02, (ij|ab) raw=1.242e-03 Ha, orthogonalized=2.555e-04 Ha
  R*raw/(S_ij S_ab)=1.783, orthogonalized/(S_ij S_ab)=0.0611 Ha
R=8 bohr: 2(ia|jb)=3.9014e-03 Ha, dipole law=3.9065e-03 Ha
  S_ij=1.018e-02, S_ab=2.306e-02, (ij|ab) raw=6.164e-05 Ha, orthogonalized=2.100e-05 Ha
  R*raw/(S_ij S_ab)=2.101, orthogonalized/(S_ij S_ab)=0.0895 Ha
R=10 bohr: 2(ia|jb)=2.0000e-03 Ha, dipole law=2.0001e-03 Ha
  S_ij=2.013e-03, S_ab=5.342e-03, (ij|ab) raw=2.536e-06 Ha, orthogonalized=1.210e-06 Ha
  R*raw/(S_ij S_ab)=2.358, orthogonalized/(S_ij S_ab)=0.1126 Ha
R=12 bohr: 2(ia|jb)=1.1575e-03 Ha, dipole law=1.1575e-03 Ha
  S_ij=3.748e-04, S_ab=1.142e-03, (ij|ab) raw=9.175e-08 Ha, orthogonalized=5.589e-08 Ha
  R*raw/(S_ij S_ab)=2.573, orthogonalized/(S_ij S_ab)=0.1306 Ha
Transition moment <1s|z|2pz>: 1.0000 e bohr
Axial/perpendicular-law ratio at 12 bohr: -1.9999
Mean decay rates of raw (ij|ab) between rows: 1.502, 1.595, 1.660 bohr^-1
N2 monomer, bond 2.10 bohr, RHF/CIS 6-31G
Bright singlet: 0.62769 Ha = 17.080 eV, |mu_z|=1.6643 e bohr
Lowest triplet: 0.20971 Ha = 5.706 eV
N2 pair R=6 bohr, singlet: Coulomb=1.4693e-02 Ha, exchange=-5.57e-05 Ha
  dipole law=1.2823e-02 Ha, Coulomb/dipole=1.1459
  triplet: direct=-5.066e-06 Ha, CT-mediated=5.921e-04 Ha
  triplet half splitting: full CIS=5.948e-04 Ha = 16.185 meV, CT removed=-3.607e-06 Ha
N2 pair R=7 bohr, singlet: Coulomb=9.1983e-03 Ha, exchange=-1.07e-05 Ha
  dipole law=8.0752e-03 Ha, Coulomb/dipole=1.1391
  triplet: direct=-1.780e-06 Ha, CT-mediated=8.728e-05 Ha
  triplet half splitting: full CIS=8.526e-05 Ha = 2.320 meV, CT removed=-1.708e-06 Ha
N2 pair R=10 bohr, singlet: Coulomb=2.9770e-03 Ha, exchange=-1.46e-09 Ha
  dipole law=2.7698e-03 Ha, Coulomb/dipole=1.0748
N2 pair R=20 bohr, singlet: Coulomb=3.5285e-04 Ha, exchange=-1.17e-31 Ha
  dipole law=3.4622e-04 Ha, Coulomb/dipole=1.0191
  half splitting of full CIS=3.5285e-04 Ha = 9.602 meV
N2 pair R=40 bohr, singlet: Coulomb=4.3486e-05 Ha, exchange=6.25e-32 Ha
  dipole law=4.3278e-05 Ha, Coulomb/dipole=1.0048
  half splitting of full CIS=4.3486e-05 Ha = 1.183 meV
N2 singlet Coulomb power of 1/R from 20 to 40 bohr: 3.0204
all tests passed
```
